# Neutron pair weights of silica and the twice-counted Si-O pair: verification in Python

```python
"""Neutron pair weights of silica, SiO2.
Result under test: the distinct scattering divided by <b>^2 is
    S(Q) - 1 = sum over pairs a<=b of w_ab (S_ab(Q) - 1),
    w_ab = (2 - delta_ab) c_a c_b b_a b_b / <b>^2,
with c_a atomic fraction, b_a coherent scattering length, <b> = sum c_a b_a,
and S_ab the Faber-Ziman partial structure factors.
For b_Si = 4.15 fm, b_O = 5.80 fm: Si-Si 0.069, Si-O 0.388, O-O 0.542.
Lengths of the structure are in nm, wave numbers in 1/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(12)


def pair_weights(fractions, lengths):
    """Matrix of weights; off-diagonal entries hold both orders of the pair."""
    share = np.array(fractions) * np.array(lengths)
    share = share / share.sum()
    matrix = 2 * np.outer(share, share)
    matrix[np.diag_indices(len(share))] /= 2
    return matrix


def three(matrix):
    return np.array([matrix[0, 0], matrix[0, 1], matrix[1, 1]])


b_si, b_o = 4.15, 5.80
c_si, c_o = 1 / 3, 2 / 3
b_mean = c_si * b_si + c_o * b_o
b_square = c_si * b_si**2 + c_o * b_o**2
p_si = c_si * b_si / b_mean
w = three(pair_weights([c_si, c_o], [b_si, b_o]))
assert np.allclose(w, [0.069, 0.388, 0.542], atol=5e-4)

# Cristobalite-like periodic network: diamond lattice of Si, O at bond centres
edge = 0.72
repeat = 2
box = repeat * edge
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 8
cell_si = np.vstack([fcc, fcc + 0.25])
cell_o = np.vstack([fcc + bond for bond in bonds])
shifts = np.array([[i, j, k] for i in range(repeat)
                   for j in range(repeat) for k in range(repeat)])
pos_si = np.vstack([cell_si + s for s in shifts]) * edge
pos_o = np.vstack([cell_o + s for s in shifts]) * edge
network = np.vstack([pos_si, pos_o])
n_si, n_atoms = len(pos_si), len(network)
b_atom = np.where(np.arange(n_atoms) < n_si, b_si, b_o)

# Weights recovered from amplitudes and explicit pair sums, for two disorders
disorders = [0.01, 0.03]
recovered = []
partial_sets = []
indices = rng.integers(-8, 9, size=(60, 3))
indices = indices[np.any(indices != 0, axis=1)]
for rms in disorders:
    atoms = network + rng.normal(0, rms, network.shape)
    separation = atoms[:, None, :] - atoms[None, :, :]
    partials, distinct = [], []
    for index in indices:
        q = 2 * np.pi * index / box
        amplitude = np.sum(b_atom * np.exp(1j * atoms @ q))
        distinct.append((abs(amplitude)**2 / n_atoms - b_square) / b_mean**2)
        cosines = np.cos(separation @ q)
        np.fill_diagonal(cosines, 0.0)
        partials.append([
            cosines[:n_si, :n_si].sum() / (n_atoms * c_si**2),
            cosines[:n_si, n_si:].sum() / (n_atoms * c_si * c_o),
            cosines[n_si:, n_si:].sum() / (n_atoms * c_o**2)])
    partials = np.array(partials)
    solution, _, rank, _ = np.linalg.lstsq(partials, np.array(distinct),
                                           rcond=None)
    assert rank == 3
    assert np.allclose(solution, w, atol=1e-8)
    recovered.append(solution)
    partial_sets.append(partials)
partial_change = np.sqrt(np.mean((partial_sets[0] - partial_sets[1])**2))
assert partial_change > 0.1

# Peak areas: b-weighted neighbour sums, without sorting pairs by species
delta = network[:, None, :] - network[None, :, :]
delta -= box * np.round(delta / box)
distance = np.sqrt((delta**2).sum(axis=2))
b_products = np.outer(b_atom, b_atom)
peak_distance = edge * np.array([np.sqrt(3) / 4, np.sqrt(3) / 8,
                                 np.sqrt(2) / 4])
neighbours = np.array([4, 4, 6])
areas = w * neighbours / np.array([c_si, c_o, c_o])
counted = np.array([b_products[abs(distance - d) < 0.01].sum()
                    for d in peak_distance]) / (n_atoms * b_mean**2)
assert np.allclose(areas, counted, rtol=1e-10)

# Uncorrelated atoms: the weighted pair density must tend to one
n_gas = 1536
gas = rng.random((n_gas, 3))
b_gas = np.where(np.arange(n_gas) < n_gas // 3, b_si, b_o)
gap = gas[:, None, :] - gas[None, :, :]
gap -= np.round(gap)
gap = np.sqrt((gap**2).sum(axis=2))
in_shell = (gap > 0.2) & (gap < 0.5)
shell_volume = 4 * np.pi / 3 * (0.5**3 - 0.2**3)
pair_sum = b_gas @ in_shell @ b_gas / (n_gas**2 * shell_volume)
limit_good = pair_sum / b_mean**2
limit_bad = pair_sum / b_square
assert abs(limit_good - 1) < 0.01
assert abs(limit_bad - 1) > 0.01

# Rounding of the scattering lengths: all corners against the linear estimate
half_digit = 0.005
corners = np.array([three(pair_weights([c_si, c_o],
                                       [b_si + s * half_digit,
                                        b_o + t * half_digit]))
                    for s in (-1, 1) for t in (-1, 1)])
round_change = np.max(abs(corners - w), axis=0)
dp = p_si * (1 - p_si) * half_digit * (1 / b_si + 1 / b_o)
assert np.isclose(round_change[2], 2 * (1 - p_si) * dp, rtol=0.01)

# Oxygen deficiency and hydroxyl; hydrogen data are rough inputs
oxygen_ratio = 1.98
w_deficient = three(pair_weights([1, oxygen_ratio], [b_si, b_o]))
mass_si, mass_o, mass_h = 28.085, 15.999, 1.008
oh_mass_fraction = 1e-3
b_h, sigma_h = -3.74, 80.0
mol_h = oh_mass_fraction / (mass_o + mass_h)
mol_si = (1 - mol_h * (mass_h + mass_o / 2)) / (mass_si + 2 * mass_o)
mol = np.array([mol_si, 2 * mol_si + mol_h / 2, mol_h])
c_wet = mol / mol.sum()
wet = pair_weights(c_wet, [b_si, b_o, b_h])
sigma_self = 4 * np.pi * b_square / 100      # 1 barn = 100 fm^2
background = c_wet[2] * sigma_h / sigma_self

# Mean energy transfer to a bound atom: oscillator with hbar = M = omega = 1
size, kick = 80, 1.5
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
coordinate = (lower + lower.T) / np.sqrt(2)
boost = expm(1j * kick * coordinate)
levels = np.arange(size) + 0.5
for start in (0, 1, 3):
    gain = np.sum(abs(boost[:, start])**2 * levels) - levels[start]
    assert np.isclose(gain, kick**2 / 2, atol=1e-8)
wavelength, q_max = 0.05, 200.0
assert q_max < 4 * np.pi / wavelength
milli_ev = const.e * 1e-3
e_in = const.h**2 / (2 * const.m_n * (wavelength * 1e-9)**2) / milli_ev
recoil = np.array([(const.hbar * q_max * 1e9)**2
                   / (2 * m * const.atomic_mass) / milli_ev
                   for m in (mass_si, mass_o)])

# Truncation width from direct quadrature of a single sharp distance
q_grid = np.linspace(0, q_max, 20001)
r_bond = 0.16


def truncated_peak(r):
    return np.trapezoid(np.sin(q_grid * r) * np.sin(q_grid * r_bond), q_grid) \
        if hasattr(np, "trapezoid") else \
        np.trapz(np.sin(q_grid * r) * np.sin(q_grid * r_bond), q_grid)


half_height = truncated_peak(r_bond) / 2
reach = np.pi / q_max
right = brentq(lambda r: truncated_peak(r) - half_height, r_bond,
               r_bond + reach)
left = brentq(lambda r: truncated_peak(r) - half_height, r_bond - reach,
              r_bond)
width_factor = 2 * brentq(lambda x: np.sin(x) / x - 0.5, 1, 3)
assert np.isclose(right - left, width_factor / q_max, rtol=0.05)

w_xray = three(pair_weights([c_si, c_o], [14, 8]))


def show(label, values, digits=4):
    text = "  ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text}")


print("Triples are in the order Si-Si, Si-O, O-O")
show("b_Si, b_O (fm)", [b_si, b_o], 2)
show("c_Si, c_O", [c_si, c_o])
show("c_Si b_Si, c_O b_O (fm)", [c_si * b_si, c_o * b_o])
show("<b> (fm)", b_mean)
show("<b>^2, <b^2> (fm^2)", [b_mean**2, b_square])
show("p and 1-p", [p_si, 1 - p_si], 6)
show("neutron weights", w, 6)
show("weights to three digits", w, 3)
show("sum of weights", w.sum(), 6)
show("sum of rounded weights", np.round(w, 3).sum(), 3)
show("Si-O weight if counted once", w[1] / 2)
show("sum if Si-O counted once", w.sum() - w[1] / 2)
show("cell edge of test network (nm)", edge, 2)
print("atoms in test network:", n_atoms)
print("wave vectors used:", len(indices))
for rms, found in zip(disorders, recovered):
    show(f"recovered weights, rms shift {rms} nm per axis", found, 6)
show("rms change of partials between disorders", partial_change, 3)
show("peak distances in test network (nm)", peak_distance)
show("neighbours N_ab", neighbours, 0)
show("peak areas from w N/c", areas)
show("peak areas counted", counted)
show("random atoms, pair density over <b>^2", limit_good)
show("random atoms, pair density over <b^2>", limit_bad)
show("X-ray weights at Q=0", w_xray)
show("rounding error of each b (fm)", half_digit, 3)
show("largest weight change by rounding", round_change, 5)
show("estimated change of p by rounding", dp, 5)
show("O per Si in deficient silica", oxygen_ratio, 2)
show("weights of deficient silica", w_deficient)
show("hydroxyl content (ppm by mass)", oh_mass_fraction * 1e6, 0)
show("rough b_H (fm)", b_h, 2)
show("rough incoherent cross section of H (barn)", sigma_h, 0)
show("hydrogen atomic fraction", c_wet[2], 5)
show("weights with hydroxyl", three(wet))
show("Si-H, O-H, H-H weights", [wet[0, 2], wet[1, 2], wet[2, 2]], 6)
show("self cross section 4 pi <b^2> (barn)", sigma_self, 3)
show("H background / self scattering, static bound H (%)", 100 * background, 2)
show("neutron wavelength (nm)", wavelength, 2)
show("Q limit (1/nm)", q_max, 0)
show("incident energy (meV)", e_in, 1)
show("recoil energy of Si, O at Q limit (meV)", recoil, 1)
show("recoil / incident energy, Si, O (%)", 100 * recoil / e_in, 1)
show("test distance for truncation (nm)", r_bond, 2)
show("truncation width factor", width_factor, 3)
show("truncation width, formula (nm)", width_factor / q_max, 5)
show("truncation width, quadrature (nm)", right - left, 5)
print("every check passed")
```

It prints:

```
Triples are in the order Si-Si, Si-O, O-O
b_Si, b_O (fm): 4.15  5.80
c_Si, c_O: 0.3333  0.6667
c_Si b_Si, c_O b_O (fm): 1.3833  3.8667
<b> (fm): 5.2500
<b>^2, <b^2> (fm^2): 27.5625  28.1675
p and 1-p: 0.263492  0.736508
neutron weights: 0.069428  0.388128  0.542444
weights to three digits: 0.069  0.388  0.542
sum of weights: 1.000000
sum of rounded weights: 0.999
Si-O weight if counted once: 0.1941
sum if Si-O counted once: 0.8059
cell edge of test network (nm): 0.72
atoms in test network: 192
wave vectors used: 60
recovered weights, rms shift 0.01 nm per axis: 0.069428  0.388128  0.542444
recovered weights, rms shift 0.03 nm per axis: 0.069428  0.388128  0.542444
rms change of partials between disorders: 7.821
peak distances in test network (nm): 0.3118  0.1559  0.2546
neighbours N_ab: 4  4  6
peak areas from w N/c: 0.8331  2.3288  4.8820
peak areas counted: 0.8331  2.3288  4.8820
random atoms, pair density over <b>^2: 0.9985
random atoms, pair density over <b^2>: 0.9771
X-ray weights at Q=0: 0.2178  0.4978  0.2844
rounding error of each b (fm): 0.005
largest weight change by rounding: 0.00021  0.00038  0.00059
estimated change of p by rounding: 0.00040
O per Si in deficient silica: 1.98
weights of deficient silica: 0.0705  0.3900  0.5396
hydroxyl content (ppm by mass): 1000
rough b_H (fm): -3.74
rough incoherent cross section of H (barn): 80
hydrogen atomic fraction: 0.00118
weights with hydroxyl: 0.0695  0.3886  0.5436
Si-H, O-H, H-H weights: -0.000442  -0.001238  0.000001
self cross section 4 pi <b^2> (barn): 3.540
H background / self scattering, static bound H (%): 2.66
neutron wavelength (nm): 0.05
Q limit (1/nm): 200
incident energy (meV): 327.2
recoil energy of Si, O at Q limit (meV): 29.8  52.3
recoil / incident energy, Si, O (%): 9.1  16.0
test distance for truncation (nm): 0.16
truncation width factor: 3.791
truncation width, formula (nm): 0.01895
truncation width, quadrature (nm): 0.01924
every check passed
```
